# Merz's switching law from a step nucleus on a ferroelectric domain wall

**Q.** When I plot the logarithm of switching rate against $1/E$, I get nearly a straight line, Merz's law: rate $\propto\exp(-E_a/E)$. An ordinary activated process whose barrier falls linearly with the field would give $\exp(+\text{const}\cdot E)$. Where does the inverse field come from?

**A.** From a barrier that is itself inversely proportional to the field. Take a flat 180° wall normal to $x$. It separates a domain with polarization $+P$ along $z$, favoured by a field $E$ along $+z$, from a domain with $-P$. The wall advances by one lattice spacing $b$ when a small patch of it jumps forward by $b$ and then spreads sideways. The patch gains energy in proportion to its area and pays in proportion to its perimeter.

Reversing a volume from $-P$ to $+P$ changes $-\mathbf P\cdot\mathbf E$ from $+PE$ to $-PE$, a gain of $2PE$ per volume. A patch of thickness $b$ therefore gains, per area,

$$f=2PbE .$$

Suppose for now that its edge, a step on the wall, costs a constant energy $\lambda$ per length. For a given area the circle has the least perimeter, so the patch is a disc of radius $r$:

$$U(r)=2\pi r\lambda-\pi r^2f .$$

Setting $dU/dr=2\pi\lambda-2\pi rf=0$ gives $r^*=\lambda/f$. Since $d^2U/dr^2=-2\pi f<0$, this is the top of the barrier. Inserting it,

$$U^*=\frac{2\pi\lambda^2}{f}-\frac{\pi\lambda^2}{f}=\frac{\pi\lambda^2}{f}=\frac{\pi\lambda^2}{2PbE}.$$

The nucleation rate contains $\exp(-U^*/kT)$, hence $\exp(-\text{const}/E)$. A weaker field needs a larger patch before area wins over perimeter.

**Q.** Why must there be a wall already? Could a reversed region not form inside a uniform domain?

**A.** Try a sphere with wall energy $\sigma$ per area, ignoring the energy of its bound charge. With $g=2PE$,

$$U=4\pi r^2\sigma-\tfrac43\pi r^3g,\qquad \frac{dU}{dr}=8\pi r\sigma-4\pi r^2g=0\;\Rightarrow\; r^*=\frac{2\sigma}{g},$$

$$U^*=\frac{16\pi\sigma^3}{g^2}-\frac{32\pi\sigma^3}{3g^2}=\frac{16\pi\sigma^3}{3(2PE)^2}.$$

Two things are wrong with this. The field enters as $1/E^2$, because surface now competes with volume. And for $P=40$ µC/cm², $\sigma=100$ mJ/m² and $E=50$ kV/cm the barrier is about 6500 eV. The charge energy, which cannot be negative, would raise it further. The existing wall removes this cost: the patch creates no new wall area, apart from its thin edge.

**Q.** What sets the step energy $\lambda$?

**A.** The lattice. Let $u(y,z)$ be the forward displacement of the wall. Tilting the wall increases its area by the factor $\sqrt{1+|\nabla u|^2}\approx1+|\nabla u|^2/2$, and the lattice favours positions a distance $b$ apart. The simplest energy with both features is

$$\int dy\,dz\left[\frac{\sigma}{2}|\nabla u|^2+V\sin^2\frac{\pi u}{b}-2PEu\right].$$

Here $\sigma$ is taken as isotropic, and $\sigma$ and $V$ are effective free energies at the working temperature.

A straight step at $E=0$ is a profile $u(s)$ rising from $0$ to $b$ along the coordinate $s$ across it. Completing the square,

$$\frac{\sigma}{2}u'^2+V\sin^2\frac{\pi u}{b}=\frac{\sigma}{2}\left(u'-\sqrt{\frac{2V}{\sigma}}\sin\frac{\pi u}{b}\right)^2+\sqrt{2\sigma V}\,\sin\frac{\pi u}{b}\;u'.$$

The last term integrates to a value independent of the profile, and the square is at best zero. The least energy is therefore

$$\lambda=\sqrt{2\sigma V}\int_0^b\sin\frac{\pi u}{b}\,du=\frac{2b}{\pi}\sqrt{2\sigma V}.$$

The vanishing square gives $u=(2b/\pi)\arctan e^{s/w}$. For this profile $\sin(\pi u/b)=\operatorname{sech}(s/w)$ and $u'=(b/\pi w)\operatorname{sech}(s/w)$, so the equation holds if

$$w=\frac b\pi\sqrt{\frac{\sigma}{2V}} .$$

With $b=0.4$ nm and $V=5$ mJ/m²,

$$\lambda=0.2546\ \text{nm}\times\sqrt{2(0.100)(0.005)}\ \text{J/m}^2=8.05\times10^{-12}\ \text{J/m}=0.0503\ \text{eV/nm},$$

and $w=0.403$ nm. At 50 kV/cm, $f=0.00999$ eV/nm², so $r^*=5.03$ nm and $U^*=0.795$ eV.

**Q.** The step is as wide as a lattice cell, and near the critical field the patch may have no sharp edge at all. How far can I trust the disc?

**A.** The disc needs $r^*\gg w$ and a field well below the one at which the lattice stops holding the wall. The steepest slope of $V\sin^2(\pi u/b)$ is $\pi V/b$. Equating it to the force $2PE$ gives

$$E_{\rm lat}=\frac{\pi V}{2Pb}=491\ \text{kV/cm}.$$

Above this the wall moves without nucleation and the barrier is zero, whereas $\pi\lambda^2/f$ is still finite. The critical nucleus can also be computed as the radially symmetric saddle point of the full energy, with no sharp edge assumed. Its barrier, divided by $\pi\lambda^2/f$, is 0.998 at 25 kV/cm, 0.992 at 50 kV/cm and 0.965 at 100 kV/cm. The disc is thus the low-field limit, and a good approximation over this range.

This does not cure the small width. The model treats the wall plane as continuous although $w\approx b$, so $\lambda$ is an estimate. The steepest slope in the step is $b/(\pi w)\approx0.32$. The next term of the square root then changes the gradient energy there by a fraction $0.32^2/4$, about 2.5%, and the full square root lowers $\lambda$ by a little under 1%.

**Q.** You have left out something electrical. The patch edges that face along $z$ end a polarization, so they must be charged.

**A.** They are, and this changes the numbers considerably. Inside the patch the polarization has changed by $2P$ along $z$. An edge with outward normal $\mathbf n$ carries surface charge $2Pn_z$ over a height $b$, hence line charge $2Pbn_z$. Going counterclockwise round the patch, $n_z\,ds=-dy$, so each edge element carries $dq=-2Pb\,dy$. Edges running along $z$ are neutral.

The dielectric constants are $\epsilon_c$ along $z$ and $\epsilon_a$ across it. I use bulk values down to the width of the step, where they are only a rough guide, so the charged barriers below are estimates. Potentials obey $\epsilon_a(\partial_x^2+\partial_y^2)\phi+\epsilon_c\partial_z^2\phi=-\rho/\epsilon_0$. With $z'=\gamma z$ and $\gamma=\sqrt{\epsilon_a/\epsilon_c}$ the left side becomes $\epsilon_a\nabla'^2\phi$, and $\delta(z)=\gamma\delta(z')$. A point charge $q$ therefore has, in the wall plane,

$$\phi=\frac{q}{4\pi\epsilon_0\bar\epsilon\sqrt{y^2+\gamma^2z^2}},\qquad \bar\epsilon=\frac{\epsilon_a}{\gamma}=\sqrt{\epsilon_a\epsilon_c}.$$

Summing over pairs, with a factor $\tfrac12$ against double counting,

$$W=\frac{(2Pb)^2}{8\pi\epsilon_0\bar\epsilon}\,Q,\qquad Q=\oint\!\!\oint\frac{dy\,dy'}{\sqrt{(y-y')^2+\gamma^2(z-z')^2}} .$$

**Q.** That double integral diverges when the two points meet.

**A.** Logarithmically, and the step width cuts it off. Since neutral edges are cheaper, the patch will lengthen along $z$, so take an ellipse $y=a\cos\theta$, $z=c\sin\theta$. Write $\theta=m+d$ and $\theta'=m-d$. Then $y-y'=-2a\sin m\sin d$ and $z-z'=2c\cos m\sin d$, so the denominator is

$$2R|\sin d|,\qquad R^2=a^2\sin^2m+\gamma^2c^2\cos^2m .$$

Also $dy\,dy'=a^2(\sin^2m-\sin^2d)\,d\theta\,d\theta'$ and $d\theta\,d\theta'=2\,dm\,dd$, with $m$ from $0$ to $2\pi$ and $d$ from $-\pi/2$ to $\pi/2$.

Now let the two charged lines lie a small distance $\zeta$ apart, measured normal to the edge. The vector $(-a\sin m,\,c\cos m)$ along the edge has length $N=\sqrt{a^2\sin^2m+c^2\cos^2m}$, and stretching $z$ by $\gamma$ turns this length into $R$. The stretch multiplies areas by $\gamma$, so the separation becomes $r_0=\gamma\zeta N/R$. The denominator is then $\sqrt{4R^2\sin^2d+r_0^2}$.

Set $\varepsilon=r_0/2R\ll1$ and split the integral at some $\delta$ with $\varepsilon\ll\delta\ll1$:

$$\int_0^{\pi/2}\!\!\frac{dd}{\sqrt{\sin^2d+\varepsilon^2}}\approx\ln\frac{2\delta}{\varepsilon}+\ln\frac{2}{\delta}=\ln\frac4\varepsilon .$$

Both signs of $d$ and the factor $1/2R$ make this $(1/R)\ln(8R/r_0)$. The $\sin^2d$ term needs no cutoff and gives $\int|\sin d|\,dd/2R=1/R$. Hence

$$Q=2a^2\int_0^{2\pi}\frac{dm}{R}\left[\sin^2m\,\ln\frac{8R^2}{\gamma\zeta N}-1\right].$$

The charge is spread as $u'$, with weight $\operatorname{sech}(s/w)/(\pi w)$. As $\zeta$ enters through its logarithm, we need the mean of $\ln|s-s'|$ over two such weights. In units of $w$, with $t$ the separation,

$$\operatorname{sech}s\,\operatorname{sech}(s+t)=\frac{\tanh(s+t)-\tanh s}{\sinh t},$$

whose integral over $s$ is $2t/\sinh t$. Therefore

$$\ln\frac{\zeta}{w}=\frac{4}{\pi^2}\int_0^\infty\frac{t\ln t}{\sinh t}\,dt,\qquad \zeta=1.0875\,w .$$

For a circular patch of radius $20w$ with the diffuse edge, summing the charge energy over Fourier components instead gives agreement to 0.2%. For the smallest nucleus used below, at 100 kV/cm, the formula is about 0.8% low.

**Q.** Does the inverse-field law survive this logarithm?

**A.** Approximately. Fix the shape by $a=s/x$, $c=sx$, so that the area is $S=\pi s^2$. Everything paid at the edge is proportional to $s$, apart from the logarithm:

$$U=s\left[\Lambda+A\ln\frac sw\right]-\pi fs^2 ,$$

where $\Lambda$ and $A$ depend on the shape $x$. The top of the barrier in $s$ satisfies

$$\Lambda+A\ln\frac sw+A=2\pi fs .$$

Using this to eliminate the bracket,

$$U^*=s(2\pi fs-A)-\pi fs^2=fS-As .$$

The critical nucleus has the shape $x$ that makes this barrier lowest. For $A=0$ and a circle, $\Lambda=2\pi\lambda$, $s=\lambda/f$, and the earlier result returns. For $A>0$, $fs$ grows slowly with nucleus size, so $U^*E$ is no longer constant. At fixed shape $fs$ grows logarithmically and $U^*E$ roughly as the square of the logarithm. Both grow more slowly when the shape adjusts.

With $\epsilon_a=800$ and $\epsilon_c=200$, an elliptical nucleus with a fixed step profile gives the values below. Freeing the shape and profile lowers the charged barrier at 100 kV/cm by about 5%, to 0.55 eV; the shift at the lower fields is not computed here.

| $E$ (kV/cm) | $a$, $c$ (nm) | $U^*$ uncharged (eV) | $U^*$ charged (eV) |
|---|---|---|---|
| 25 | 10.3, 18.6 | 1.59 | 2.71 |
| 50 | 5.2, 8.6 | 0.79 | 1.25 |
| 100 | 2.7, 3.9 | 0.40 | 0.57 |

The charge raises the barrier by a factor of 1.7 at the lowest field and 1.4 at the highest. The nucleus is elongated along the polarization, more so when it is large.

**Q.** I measure a slope, not a barrier. What slope would I see?

**A.** At the saddle, $U$ is stationary in $a$ and $c$. When $E$ changes, the shifts of $a$ and $c$ do not contribute to first order, and what remains is the explicit field dependence:

$$\frac{dU^*}{dE}=-2PbS .$$

Since $d(1/E)=-dE/E^2$, the local activation field for a rate $\exp(-U^*/kT)$ is

$$E_a=\frac{1}{kT}\frac{dU^*}{d(1/E)}=\frac{2PbS\,E^2}{kT}.$$

It is constant if the critical area scales as $1/E^2$. At 50 kV/cm, or 0.005 V/nm, and 300 K,

$$E_a=\frac{1.997\times140.8\times(0.005)^2}{0.02585}\ \text{V/nm}=0.272\ \text{V/nm}=2720\ \text{kV/cm}.$$

**Q.** Is that the activation field of the wall speed?

**A.** It is if each nucleus covers the whole wall before the next one appears. For a wall of area $L^2$ and $J$ nuclei per area and time, the speed is then $v\approx bJL^2$, with the full exponent $U^*/kT$.

On a large wall many patches nucleate, spread at step speed $c_s$ and merge, while new ones form on top of them. The number of layers completed per time can depend on $J$ and $c_s$ alone. Write it as $J^\alpha c_s^\beta$. Lengths must cancel, $-2\alpha+\beta=0$, and one inverse time must remain, $\alpha+\beta=1$. So $\alpha=1/3$, $\beta=2/3$, and

$$v\propto b\,(Jc_s^2)^{1/3}\propto\exp\left(-\frac{U^*}{3kT}\right).$$

This assumes that $c_s$ has no activation barrier of its own. If it does, with barrier $U_s$, the exponent becomes $(U^*+2U_s)/3kT$.

I simulated both regimes on a periodic square of side 1 with $c_s=1$. Raising $J$ from 1000 to 8000 gave a growth power of 0.311, somewhat below $1/3$; I have not separated finite size from statistical scatter. Raising $J$ from 0.02 to 0.16 gave 0.975, near the single-nucleus value of 1.

On a large wall, then, the local activation fields are 966, 907 and 844 kV/cm at 25, 50 and 100 kV/cm, a fall of 13% relative to the first.

Large means much wider, in both directions, than $(c_s/J)^{1/3}$, roughly the distance a patch spreads before others appear. That is a demanding condition. Take $10^{13}$ attempts per second on each area $b^2$, and $c_s=1$ m/s. The charged barriers above then give about 40 nm at 100 kV/cm, but 0.3 mm at 50 kV/cm and 40 km at 25 kV/cm. If nuclei form only inside the wall, the wall of a film is therefore in the single-nucleus regime at the lower fields, where the activation field is three times larger. With these rates, a wall 3 µm square waits more than $10^{24}$ s for such a nucleus at 25 kV/cm, against about 2 s at 50 kV/cm.

Where the wall ends on an ideal metal electrode there is a cheaper route. Cut the ellipse at $z=0$ and let the upper half stand on the metal. The missing half carried the opposite charge at the mirror position, which is exactly the image charge in the metal. Edge, area and charge energy all halve, so if the step meets the electrode at no extra cost the barrier is $U^*/2$: 1.36, 0.63 and 0.29 eV. With $10^{13}$ attempts per second on each length $b$ of the two 3 µm edges, the waits become about $4\times10^{5}$ s at 25 kV/cm and $2\times10^{-7}$ s at 50 kV/cm. Such nuclei would dominate.

**Q.** Would I notice that drift in a Merz plot?

**A.** Hardly, as long as the wall stays in one nucleation regime. I took the exponential factor of the large-wall speed at 25, 35, 50, 70 and 100 kV/cm, holding all prefactors fixed. It spans 12 decades. The best straight line against $1/E$ misses by at most 0.10 decade, while a line against $1/E^2$ misses by up to 0.87 decade. The fitted activation field is 921 kV/cm; without edge charge it would be 512 kV/cm. With one nucleus per layer the span, the misfits and the activation fields all triple, and the plot is just as straight in proportion. A span of 36 decades is beyond any measurement, so a real plot in that regime covers a narrower range of fields, over which the drift is smaller still.

A change of regime would be noticed. By the lengths estimated above for nuclei inside the wall, a roughly square wall a few micrometres on a side passes from one nucleus per layer to many somewhere between 50 and 100 kV/cm. Its plot bends there, and the slope falls to about a third. In a thin film the wall is a long strip of small height $h$, and there can be a stage in between: each patch soon spans the height, then spreads along the strip and meets others. The layer rate then depends on $Jh$, a rate per length, and on $c_s$. The same counting of dimensions gives $(Jhc_s)^{1/2}$, so the slope first falls to about a half.

The intercept is less innocent. From $U^*=fS-As$ and $E_a/E=fS/kT$ for a single nucleus, the tangent to the Merz plot extrapolates to a prefactor too large by $\exp(As/kT)$, or $\exp(As/3kT)$ on a large wall. At 50 kV/cm the latter exponent is $907/50-16.18\approx2.0$, a factor of about 7. A speed prefactor read from this intercept would be too large by that factor in this model. Since $v\propto J^{1/3}$, a nucleation prefactor deduced from it would be too large by the cube, $\exp(2720/50-48.53)\approx350$. These exponents are small differences of larger numbers, so only the order of magnitude of the two factors is meaningful.

**Q.** How does this compare with a real film?

**A.** The parameters are round values in the rough regime of tetragonal lead zirconate titanate films. Activation fields of several hundred kV/cm to about 1 MV/cm are a reasonable rough size for such films. The large-wall value of 921 kV/cm lies in that range, but at the lower fields a film's wall is too small for it to apply. For nuclei inside the wall the single-nucleus value, near 2800 kV/cm, would then apply, and it is a few times too high. For half nuclei at an ideal electrode it halves, to about 1400 kV/cm. It halves again, to about 700 kV/cm, once patches meet along the wall, which at 50 kV/cm and the rates assumed above happens for walls longer than about 1 µm. Which value applies depends on the electrode and on the length of the wall. $V$ is poorly known, and a smaller value would lower the activation field, because it reduces $\lambda$ and widens the step. It would also lower $E_{\rm lat}$, and with it the range of fields in which the $1/E$ form holds. The model thus shows how a clean wall can give the form of Merz's law, but does not predict the measured activation field.

Real films break the assumption of a clean, insulating wall. If mobile carriers fully screened the edge charge, the activation field would fall by a factor of about 1.8. If a defect halved $\lambda$ over the whole nucleus, the uncharged barrier there would fall fourfold. The nucleus must also fit into the film: at 25 kV/cm it is $2c\approx37$ nm long inside the wall, or $c\approx19$ nm at an electrode.

**Q.** And which neglected effect inside the model is largest?

**A.** Of those I sized, thermal motion of the wall. Letting the charge widen the step matters little: at 50 kV/cm the best common width is 0.431 nm, and the barrier drops by 0.4%.

For the thermal motion, treat small displacements as harmonic, with wave vectors up to $\pi/b$ along each axis. The stiffness of a mode has a tension part $\sigma k^2$, a lattice part $2\pi^2V/b^2$ and a part from the bound charge of the tilted wall. Equipartition gives an rms displacement of 0.090 nm, about a fifth of $b$. Since $\sin^2(\pi u/b)=\tfrac12[1-\cos(2\pi u/b)]$, averaging over a Gaussian displacement multiplies the lattice potential by

$$\exp\left(-\frac{2\pi^2\langle u^2\rangle}{b^2}\right)=0.37 .$$

The tension part $\sigma k^2$ is a continuum form. On a lattice the tension is softer at short wavelengths, which would make this factor smaller still. This is why $V$ had to be the effective value at 300 K. If 5 mJ/m² were instead the bare zero-temperature value, this estimate would cut the uncharged barrier to 0.37 of what I quoted or less, because a softened lattice potential allows larger displacements, which soften it further. The $1/E$ form would remain at fields well below the correspondingly lower $E_{\rm lat}$, but the activation field would be smaller. The remaining values are in the numerical output.

## Numbers as computed

```
polarization P = 40 uC/cm2
lattice spacing b = 0.4 nm
wall energy sigma = 100 mJ/m2
lattice potential height V = 5 mJ/m2
dielectric constants eps_a, eps_c = 800, 200
temperature = 300 K, kT = 0.02585 eV
step energy lam, formula = 0.05026 eV/nm
step energy lam, minimized kink = 0.05026 eV/nm
step width w, formula = 0.4026 nm
step width w, minimized kink = 0.4029 nm
lattice depinning field = 491 kV/cm
edge line charge 2Pb = 1.9973 e/nm
charge prefactor (2Pb)^2/(8 pi eps) = 0.00718 eV/nm
core length / step width = 1.0875
edge charge energy, formula/Fourier = 0.9982
--- field E = 25 kV/cm
drive f = 0.004993 eV/nm2
uncharged: radius = 10.07 nm, barrier = 1.5894 eV
uncharged diffuse saddle: barrier = 1.5860 eV, ratio to sharp = 0.9979
charged: a = 10.26 nm, c = 18.63 nm, area = 600.4 nm2, barrier = 2.7127 eV
charged barrier/kT = 104.93, one third of it = 34.98
local activation field: one nucleus per layer = 2899 kV/cm, many = 966 kV/cm
--- field E = 50 kV/cm
drive f = 0.009986 eV/nm2
uncharged: radius = 5.03 nm, barrier = 0.7947 eV
uncharged diffuse saddle: barrier = 0.7879 eV, ratio to sharp = 0.9915
charged: a = 5.21 nm, c = 8.61 nm, area = 140.8 nm2, barrier = 1.2545 eV
charged barrier/kT = 48.53, one third of it = 16.18
local activation field: one nucleus per layer = 2720 kV/cm, many = 907 kV/cm
--- field E = 100 kV/cm
drive f = 0.019973 eV/nm2
uncharged: radius = 2.52 nm, barrier = 0.3973 eV
uncharged diffuse saddle: barrier = 0.3836 eV, ratio to sharp = 0.9653
charged: a = 2.66 nm, c = 3.93 nm, area = 32.8 nm2, barrier = 0.5728 eV
charged barrier/kT = 22.16, one third of it = 7.39
local activation field: one nucleus per layer = 2531 kV/cm, many = 844 kV/cm
--- whole range 25 to 100 kV/cm, many nuclei
uncharged activation field = 512 kV/cm
best-line activation field = 921 kV/cm
span of log10 rate = 11.98 decades
largest misfit of 1/E line = 0.098 decades
largest misfit of 1/E^2 line = 0.867 decades
growth power of J, large wall = 0.311
growth power of J, small wall = 0.975
layer rate/(J c_s^2)^(1/3), large wall = 1.42
free sphere barrier at 50 kV/cm = 6536 eV
relaxed step width at 50 kV/cm = 0.431 nm
barrier with relaxed width = 1.2493 eV
thermal rms wall displacement = 0.0901 nm
thermal reduction factor of a bare V = 0.367
```
